Dear colleague,

In your hydrogen process plasma, the antenna at the edge can launch two electron waves of the same frequency and the same axial wavenumber: the helicon and the Trivelpiece-Gould (TG) wave. This letter derives their two branches twice, shows between which axial wavenumbers the helicon propagates, and bounds the depth at which the TG wave is absorbed.

## Conventions and result

The static field is $B_0\hat z$, and all wave fields vary as $e^{i(k_z z-\omega t)}$ with $\omega>0$ and $k_z>0$. The elementary charge is $e>0$, the electron mass $m$, and the electron density $n$. Ions are at rest, electrons are cold and lose momentum at a constant rate $\nu$, the plasma is uniform, and the displacement current is dropped. Define

$$\omega_{ce}=\frac{eB_0}{m},\quad \omega_p^2=\frac{ne^2}{\varepsilon_0 m},\quad \delta=\frac{\omega+i\nu}{\omega_{ce}},\quad k_w^2=\frac{e\mu_0 n\omega}{B_0}=\frac{\omega}{\omega_{ce}}\frac{\omega_p^2}{c^2}.$$

The total wavenumber $\beta$ and the transverse wavenumber $k_\perp$ obey

$$\delta\beta^2-k_z\beta+k_w^2=0,\qquad k_\perp^2=\beta^2-k_z^2 .\tag{1}$$

The smaller root $\beta_1$ is the helicon and the larger root $\beta_2$ is the TG wave. Three statements follow.

- **Window.** At $\nu=0$ and $\delta<1/2$, the helicon propagates across the field for
$$2\delta\,\frac{\omega_p}{c}<k_z<\frac{\omega_p}{c}\sqrt{\frac{\delta}{1-\delta}} .\tag{2}$$
- **Depth.** For $\nu>0$ and $k_z$ in this window, the TG amplitude falls by a factor $e$ from a plane edge within a depth
$$L\le L_0=\frac{\omega^2+\nu^2}{k_z\,\nu\,\omega_{ce}} .\tag{3}$$
- **Limit.** $L$ approaches $L_0$, and $\beta_2$ approaches $k_z/\delta$, when $|\delta|\ll1$ and $|\delta| k_w^2\ll k_z^2$. Near merging the second condition fails, and the roots of (1) have to be used.

Both routes start from the electron force law

$$-i\omega m\mathbf v=-e(\mathbf E+\mathbf v\times B_0\hat z)-m\nu\mathbf v .$$

With the current density $\mathbf j=-en\mathbf v$ it becomes

$$\mathbf E=\frac{B_0}{en}\left(\mathbf j\times\hat z-i\delta\,\mathbf j\right).\tag{4}$$

Both also use one inequality. For any complex $Z$, $|\mathrm{Im}\sqrt Z|=\sqrt{(|Z|-\mathrm{Re}\,Z)/2}$. Put $Z=\beta^2-k_z^2$. Since $|Z|\ge|\beta^2|-k_z^2$, we have $|Z|-\mathrm{Re}\,Z\ge|\beta^2|-\mathrm{Re}\,\beta^2$, and therefore

$$|\mathrm{Im}\,k_\perp|\ge|\mathrm{Im}\,\beta| .\tag{5}$$

A wave that decays from the edge into the plasma has the sign of $k_\perp$ for which $\mathrm{Im}\,k_\perp>0$, so its amplitude depth is $L=1/|\mathrm{Im}\,k_\perp|$.

## First route: factoring the curl

Ampère's law $\nabla\times\mathbf B=\mu_0\mathbf j$ gives $\nabla\cdot\mathbf j=0$. Hence $\nabla\times(\mathbf j\times\hat z)=\partial_z\mathbf j=ik_z\mathbf j$. The curl of (4), with Faraday's law $\nabla\times\mathbf E=i\omega\mathbf B$, is

$$i\omega\mathbf B=\frac{B_0}{en}\left(ik_z\mathbf j-i\delta\,\nabla\times\mathbf j\right).$$

Multiply by $-i\mu_0 en/B_0$ and replace $\mu_0\mathbf j$ by $\nabla\times\mathbf B$:

$$\delta\,\nabla\times\nabla\times\mathbf B-k_z\nabla\times\mathbf B+k_w^2\mathbf B=0 .$$

This is a quadratic polynomial in the curl, and it factors as $\delta(\nabla\times-\beta_1)(\nabla\times-\beta_2)\mathbf B=0$, where $\beta_{1,2}$ are the roots of (1). For $\beta_1\ne\beta_2$ the field splits into two parts,

$$\mathbf B_1=\frac{(\nabla\times-\beta_2)\mathbf B}{\beta_1-\beta_2},\qquad \mathbf B_2=\frac{(\nabla\times-\beta_1)\mathbf B}{\beta_2-\beta_1},$$

with $\mathbf B=\mathbf B_1+\mathbf B_2$ and $\nabla\times\mathbf B_j=\beta_j\mathbf B_j$. A second curl gives $\nabla^2\mathbf B_j+\beta_j^2\mathbf B_j=0$, so $k_\perp^2=\beta_j^2-k_z^2$.

**The window.** At $\nu=0$, $\delta$ is real and $k_w^2=\delta\omega_p^2/c^2$. Read (1) as a curve,

$$k_z(\beta)=\delta\beta+\frac{k_w^2}{\beta} .$$

For $\beta>0$ it has one minimum, at $\beta=\omega_p/c$, with the value $2\delta\omega_p/c$. There the branches merge. The helicon lies to the left of the minimum and the TG wave to the right. Below the minimum value of $k_z$, no real $\beta$ exists.

Propagation across the field also needs $\beta>k_z$. Inserting the curve turns this into $\beta^2(1-\delta)>k_w^2$, that is,

$$\beta>\beta_*=\frac{\omega_p}{c}\sqrt{\frac{\delta}{1-\delta}} .$$

For $\delta<1/2$, $\beta_*<\omega_p/c$. The propagating helicons thus fill the interval $\beta_*<\beta<\omega_p/c$. On it $k_z(\beta)$ falls from $k_z(\beta_*)=\beta_*$ to $2\delta\omega_p/c$, which is (2).

**The depth.** For $\nu>0$ write

$$\beta_{1,2}=\frac{k_z\mp Q}{2\delta},\qquad Q=\sqrt{k_z^2-4\delta k_w^2},\qquad \mathrm{Re}\,Q>0 .$$

The imaginary part of $Q^2$ is $-4k_w^2\nu/\omega_{ce}<0$, so $\mathrm{Im}\,Q<0$. Since $(k_z-Q)(k_z+Q)=4\delta k_w^2$, the reciprocal roots are

$$\frac1{\beta_{1,2}}=\frac{k_z\pm Q}{2k_w^2} .$$

The imaginary part of $1/\beta_1$ is negative and that of $1/\beta_2$ is positive. Consequently $\mathrm{Im}\,\beta_1>0$ and $\mathrm{Im}\,\beta_2<0$. The sum of the roots is $k_z/\delta$, hence

$$|\mathrm{Im}\,\beta_2|=\frac{k_z\nu\omega_{ce}}{\omega^2+\nu^2}+\mathrm{Im}\,\beta_1>\frac1{L_0} .$$

With (5), this proves (3).

For the limit, expand the helicon root: $\beta_1=k_w^2/k_z+\delta k_w^4/k_z^3+\dots$ To leading order its imaginary part is $(|\delta|k_w^2/k_z^2)^2$ times $1/L_0$. Likewise $k_\perp=\beta_2-k_z^2/(2\beta_2)+\dots$ changes the imaginary part by a relative amount $|\delta|^2/2$. Both corrections vanish under the stated conditions, and $L\to L_0$.

## Second route: the determinant of the electric field

Now take a plane wave with wavevector $\mathbf k=(k_\perp,0,k_z)$ and solve (4) for the current. For $\delta^2\ne1$, $i\omega\mu_0\mathbf j=\mathsf K\mathbf E$ with

$$\mathsf K=\begin{pmatrix}s&-ig&0\\ ig&s&0\\0&0&-p\end{pmatrix},\quad s=\frac{\delta k_w^2}{1-\delta^2},\quad g=\frac{k_w^2}{1-\delta^2},\quad p=\frac{k_w^2}{\delta} .$$

Maxwell's equations give $\mathbf k\times(\mathbf k\times\mathbf E)+\mathsf K\mathbf E=0$. With $k^2=k_\perp^2+k_z^2$, a nonzero field needs

$$\det\begin{pmatrix}s-k_z^2&-ig&k_\perp k_z\\ ig&s-k^2&0\\ k_\perp k_z&0&-p-k_\perp^2\end{pmatrix}=0 .$$

Expanding the determinant gives

$$-(p+k_\perp^2)\left[(s-k_z^2)(s-k^2)-g^2\right]-k_\perp^2k_z^2(s-k^2) .$$

Use $ps=k_w^4/(1-\delta^2)$ and $s^2-g^2=-k_w^4/(1-\delta^2)$. The terms in $k_\perp^2k_z^2k^2$ cancel, and what remains is

$$\frac{k_w^2}{\delta(1-\delta^2)}\left[(k_w^2+\delta k^2)^2-k_z^2k^2\right]=0 .\tag{6}$$

The bracket is a difference of squares, $(\delta k^2-k_zk+k_w^2)(\delta k^2+k_zk+k_w^2)$. The factors are exchanged by $k\to-k$, which leaves $k_\perp^2$ unchanged. The first factor therefore gives every wave, and it is (1) with $\beta=k$.

**The window.** At $\nu=0$ work with $Y=k_\perp^2$. The bracket in (6) becomes

$$\delta^2Y^2+\left(2\delta^2k_z^2+2\delta k_w^2-k_z^2\right)Y+(k_w^2+\delta k_z^2)^2-k_z^4=0 .$$

Its discriminant is $k_z^2(k_z^2-4\delta k_w^2)$. Two distinct real solutions need $k_z^2>4\delta k_w^2$, which is the lower limit in (2). Then $2\delta k_w^2<k_z^2/2$, and for $\delta<1/2$ also $1-2\delta^2>1/2$. The sum of the solutions,

$$Y_1+Y_2=\frac{(1-2\delta^2)k_z^2-2\delta k_w^2}{\delta^2},$$

is thus positive. The smaller solution, the helicon, is positive if and only if the product is positive too. This requires $k_w^2+\delta k_z^2>k_z^2$, or $k_z^2<k_w^2/(1-\delta)$, which is the upper limit in (2). Above it, $Y_1<0$ and $Y_2>0$: the helicon is evanescent across the field while the TG wave propagates.

**The depth.** Follow the roots $k_1<k_2$ of the first factor as $\nu$ grows from zero, with $k_z$ in the window. A real $k$ would make $\delta=k_z/k-k_w^2/k^2$ real, which contradicts $\nu>0$. A double root would need $k_z^2=4\delta k_w^2$, which is excluded for the same reason. The roots therefore stay distinct, and neither imaginary part can change sign. Their signs follow from the start of the motion, where

$$\frac{dk}{d\delta}=-\frac{k^2}{2\delta k-k_z}=\pm\frac{k^2}{\sqrt{k_z^2-4\delta k_w^2}},$$

with the plus sign for the helicon and the minus sign for the TG wave. As $\delta$ moves by $i\nu/\omega_{ce}$, $\mathrm{Im}\,k_1$ becomes positive and $\mathrm{Im}\,k_2$ negative. Since $k_1+k_2=k_z/\delta$,

$$|\mathrm{Im}\,k_2|=\frac{1}{L_0}+\mathrm{Im}\,k_1>\frac{1}{L_0},$$

and (5) again yields (3). The square root in the denominator vanishes at merging, so the first-order damping rates of both waves grow without bound as $k_z$ approaches the lower limit.

For the limit, set $k_w^2\to0$ at fixed $k_z$ and $\delta$ in the bracket of (6). The nonzero solution is $k^2=k_z^2/\delta^2$, so $k_\perp^2=k_z^2(1-\delta^2)/\delta^2$. For $|\delta|\ll1$ this gives $L\to L_0$.

## Your plasma near merging

Take 13.56 MHz and $B_0=$ 0.005 T. For a model hydrogen plasma I assume $n=$ 10¹¹ cm⁻³, $\nu=$ 10⁷ s⁻¹ and $k_z=$ 12 m⁻¹. At $\nu=0$, $\delta=$ 0.0969, and the window (2) runs from 11.5 to 19.5 m⁻¹. The chosen $k_z$ lies 4.1 percent above merging.

| Wave | $\beta$ at $\nu=0$ (m⁻¹) | Amplitude depth with collisions (mm) |
|---|---|---|
| Helicon | 44.8 | 179 |
| TG | 79.1 | 50.2 |

The estimate $k_z/\delta$ would put the TG root at 124 m⁻¹, too high here. The bound is $L_0=$ 69.7 mm, and the TG depth in the table, taken from the complex roots of (1), is shorter.

## What each route assumes

Both routes assume cold electrons, resting ions, constant $\nu$, uniform $n$ and $B_0$, and no displacement current. The depth (3) further assumes a plane edge.

The first route needs a fixed $k_z$ but no plane wave across the field. Its splitting into two curl eigenfields therefore holds in a uniform cylinder as well. It relies on $\nabla\cdot\mathbf j=0$, which follows from dropping the displacement current. Its proof of the signs of $\mathrm{Im}\,\beta$ holds for every $k_z>0$, so the bound (3) extends below merging.

The second route assumes plane waves and $\delta^2\ne1$, and its proof of the signs starts from distinct real roots, hence above merging. In return, it doesn't need $\nabla\cdot\mathbf j=0$ as a separate step: restoring the displacement current adds $\omega^2/c^2$ to each diagonal element of $\mathsf K$, and the determinant condition keeps its form.